## Film, signs and premises

A laterally uniform model oxide film of thickness $d$ and permittivity $\varepsilon=\varepsilon_0\varepsilon_r$ lies on a grounded metal electrode. Depth $x$ runs from the free surface ($x=0$) to the electrode ($x=d$), and the field $E$ counts as positive towards the electrode. At $t=0$ the free surface receives a positive charge $q_s$ per area. Above the film there is no field, and after charging no current flows there. Gauss's law then gives the initial field $E_0=q_s/\varepsilon$ in the film, and the surface potential is

$$V(t)=\int_0^d E\,dx,\qquad V_0=E_0d .$$

Two versions of the film are compared. In both, the electrode accepts the charge that arrives.

- **Film A, drift:** the whole charge enters the film at $t=0$ in a layer of thickness $\delta\to0$. It moves with constant mobility $\mu$, without traps, diffusion or other carriers.
- **Film B, ohmic:** under humid air the film is assumed to have a uniform, constant conductivity $\sigma$. The charge sits at the surface until conduction neutralises it.

## A wrong attempt

**This attempt is wrong, and so is its answer.**

1. The film is on open circuit, so the conduction current density vanishes at every depth: $j=0$.
2. Charge conservation, $\partial\rho/\partial t=-\partial j/\partial x$, then keeps the charge density $\rho$ fixed. A surface sheet loses no charge either.
3. The field therefore stays as it was, and both films keep $V(t)=V_0$ **(wrong)**.

**Predict:** what does Ohm's law give for $j$ in film B just after charging?

## The symptom

It gives $j=\sigma V_0/d$, which is positive, while line 1 says zero. For an assumed $\sigma$ of 10⁻¹⁴ S/m, a thickness of 1000 nm and $V_0$ = 100 V, the current density is 1.00 × 10⁻⁶ A/m². Film A shows the same conflict: inside the injected layer both $\rho$ and $E$ are positive, so $j=\rho\mu E$ is positive too.

## The faulty line

Line 1 is at fault. Put Gauss's law, $\rho=\varepsilon\,\partial E/\partial x$, into charge conservation:

$$\frac{\partial}{\partial x}\left(j+\varepsilon\frac{\partial E}{\partial t}\right)=0 .$$

The sum of conduction and displacement current is the same at every depth. It is also continuous across a surface sheet, because the displacement jumps by the sheet charge and $j$ jumps by the rate at which the sheet loses charge. Above the film the sum is zero. The open-circuit condition is therefore

$$j+\varepsilon\frac{\partial E}{\partial t}=0 .$$

**Predict:** will the thickness appear in the decay time of film B?

## Mended derivation: film B

The field is uniform, $E=V/d$, and $j=\sigma E$. The factor $1/d$ cancels:

$$\sigma V+\varepsilon\frac{dV}{dt}=0\quad\Rightarrow\quad V=V_0\,e^{-\sigma t/\varepsilon}.$$

At fixed $V_0$, the decay does not depend on thickness.

## Mended derivation: film A

Here $j=\rho\mu E=\varepsilon\mu E\,\partial E/\partial x$, so

$$\frac{\partial E}{\partial t}+\mu E\frac{\partial E}{\partial x}=0 .$$

**Predict:** how does the field change for a carrier that travels at speed $\mu E$?

It stays constant, since the left side is the rate of change seen by that carrier. Let the injected layer have uniform density, so that its initial field is $E_0x/\delta$. A carrier with field $E$ starts at $\delta E/E_0$ and reaches $x=\delta E/E_0+\mu Et$. Hence

$$E=\frac{x}{\mu t+\delta/E_0}\;\longrightarrow\;\frac{x}{\mu t}\qquad(\delta\to0)$$

behind the front at $x_f=\mu E_0t$, and $E=E_0$ ahead of it. The front reaches the electrode at

$$t_T=\frac{d}{\mu E_0}=\frac{d^2}{\mu V_0}.$$

For $t<t_T$ the two regions add up to

$$V=\int_0^{x_f}\frac{x}{\mu t}\,dx+E_0(d-x_f)=V_0\left(1-\frac{t}{2t_T}\right).$$

For $t\ge t_T$ the first region fills the film:

$$V=\int_0^d\frac{x}{\mu t}\,dx=\frac{d^2}{2\mu t}.$$

**Predict:** a second film A starts at twice the potential. How do the two compare once both fronts have arrived?

They show the same potential, because $V_0$ has dropped out.

## Size of the error

Both films have the thickness and $V_0$ given above. Film A has an assumed mobility of 10⁻¹⁰ cm²/(V s), which gives $t_T$ = 1.00 s. Film B has an assumed $\varepsilon_r$ of 4, which gives $\varepsilon/\sigma$ = 3540 s.

| | Film A | Film B |
|---|---|---|
| Time of reading (s) | 4 | 7200 |
| Wrong potential (V) | 100 | 100 |
| Mended potential (V) | 12.5 | 13.1 |
| Error, wrong minus mended (V) | 87.5 | 86.9 |
| Wrong divided by mended | 8.00 | 7.64 |

The last row equals $2t/t_T$ for film A, read after transit, and $e^{\sigma t/\varepsilon}$ for film B. Both ratios grow with time, so the missing displacement current costs more the later the potential is read.